# Crossover length of weak Kardar-Parisi-Zhang roughening in two dimensions: verification in Python

```python
"""
Result under test: for the two-dimensional KPZ equation
    dh/dt = nu lap(h) + (lam/2)|grad h|^2 + noise,  <noise noise> = 2 D delta delta,
the coupling g2 = lam^2 D / nu^3 obeys d(g2)/dl = g2^2/(8 pi) at one loop,
l = ln(cutoff/k), so the crossover length is proportional to exp(8 pi/g2).
Symbols: nu smoothing, lam nonlinearity, D noise strength, K surface diffusion,
a = 1/cutoff, k external wavenumber, q and p = k - q internal wavenumbers.
The example uses nm and s; round model parameters for amorphous-silicon CVD.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import exp1

pi = np.pi
euler = np.euler_gamma

# ---------- exact symmetries of the equation, symbolically ----------
x, y, t, ux, uy, lam_s, nu_s = sp.symbols("x y t u_x u_y lambda nu", positive=True)


def kpz_residual(h):
    return (sp.diff(h, t) - nu_s * (sp.diff(h, x, 2) + sp.diff(h, y, 2))
            - lam_s / 2 * (sp.diff(h, x)**2 + sp.diff(h, y)**2))


f = sp.sin(x + 2 * y) * t + x**2 * y + t**2 * y
moved = {x: x + lam_s * ux * t, y: y + lam_s * uy * t}
tilted = (f.subs(moved, simultaneous=True) + ux * x + uy * y
          + lam_s * (ux**2 + uy**2) * t / 2)
difference = kpz_residual(tilted) - kpz_residual(f).subs(moved, simultaneous=True)
assert sp.simplify(sp.expand(difference)) == 0

Z = sp.exp(lam_s * f / (2 * nu_s))
linear = sp.diff(Z, t) - nu_s * (sp.diff(Z, x, 2) + sp.diff(Z, y, 2))
assert sp.simplify(sp.expand(linear / Z - lam_s / (2 * nu_s) * kpz_residual(f))) == 0


# ---------- one-loop integrands, units nu = D = lam = 1 ----------
def loop_integrands(q2, p2, k2, K=0.0):
    """Relative corrections to nu and D per unit g2, before integration over q."""
    qp = (k2 - q2 - p2) / 2
    kq = (k2 + q2 - p2) / 2
    kp = (k2 + p2 - q2) / 2
    rate_q, rate_p = q2 + K * q2**2, p2 + K * p2**2
    total = rate_q + rate_p
    for_nu = 0.5 * qp * (kq / rate_q + kp / rate_p) / total / k2
    for_D = 0.5 * qp**2 / (rate_q * rate_p * total)
    return for_nu, for_D


# in one dimension the stationary state forces equal relative corrections
for q1 in (0.37, -2.1, 5.3):
    one_nu, one_D = loop_integrands(q1**2, (1.3 - q1)**2, 1.3**2)
    assert abs(one_nu - one_D) < 1e-12

# frequency integrals from the bare propagators
q2, p2, k2 = 0.9, 1.7, 1.2
qp, kq, kp = (k2 - q2 - p2) / 2, (k2 + q2 - p2) / 2, (k2 + p2 - q2) / 2


def response_frequency(b, c):
    return quad(lambda w: 2 / (w*w + b*b) * c / (w*w + c*c) / (2 * pi),
                -np.inf, np.inf)[0]


noise_frequency = quad(lambda w: 4 / ((w*w + q2*q2) * (w*w + p2*p2)) / (2 * pi),
                       -np.inf, np.inf)[0]
direct_D = 0.5 * 2 * 0.25 * qp**2 * noise_frequency
direct_nu = 0.5 * qp * (kq * response_frequency(q2, p2)
                        + kp * response_frequency(p2, q2)) / k2
assert np.allclose((direct_nu, direct_D), loop_integrands(q2, p2, k2), atol=1e-8)


def loop_corrections(k, K=0.0):
    """Plane integral with cutoff 1, in elliptic coordinates with foci q=0, p=0."""
    nodes, weights = np.polynomial.legendre.leggauss(300)
    top = np.arccosh(2 / k)
    mu = (nodes[:, None] + 1) * top / 2
    angle = (np.arange(400)[None, :] + 0.5) * 2 * pi / 400
    q = k / 2 * (np.cosh(mu) + np.cos(angle))
    p = k / 2 * (np.cosh(mu) - np.cos(angle))
    measure = q * p * weights[:, None] * top / 2 * (2 * pi / 400) / (4 * pi**2)
    parts = loop_integrands(q**2, p**2, k**2, K)
    return np.array([np.sum(part * measure) for part in parts])


nu_constant = (np.log(2) / 2 - 0.25) / (4 * pi)
loops = {k: loop_corrections(k) for k in (0.01, 0.001)}
for k, (nu_part, D_part) in loops.items():
    U = 1 / k**2 + 0.25
    assert abs(nu_part - nu_constant) < 3e-5
    assert abs(D_part - (np.log(U) + 1 / (2 * U)) / (16 * pi)) < 3e-5
slope_nu, slope_D = (loops[0.001] - loops[0.01]) / np.log(10)
assert abs(slope_nu) < 2e-5 and abs(slope_D * 8 * pi - 1) < 1e-3


# ---------- two-replica bound state with Gaussian noise correlator, width 1 ----------
def coupling_for_size(log_size, step=0.01):
    """g2 for which the bound state has decay length exp(log_size)."""
    s = np.arange(-8.0, log_size + 3.4, step)      # s = ln r
    diagonal = 2 / step**2 + np.exp(2 * (s - log_size))
    diagonal[0] -= 1 / step**2
    band = np.vstack([np.full(s.size, -1 / step**2), diagonal])
    well = np.exp(2 * s) * np.exp(-np.exp(2 * s) / 2) / (2 * pi)
    psi = np.ones(s.size)
    for _ in range(25):
        new = solveh_banded(band, well * psi)
        inverse_strength = np.sum(new * well * psi) / np.sum(psi * well * psi)
        psi = new / new[0]
    return 4 / inverse_strength


g2_a, g2_b = coupling_for_size(25.0), coupling_for_size(40.0)
replica_slope = 15.0 / (1 / g2_b - 1 / g2_a)
replica_offset = 40.0 - 8 * pi / g2_b
assert abs(replica_slope / (8 * pi) - 1) < 2e-3
assert abs(replica_offset - euler / 2) < 0.01

# ---------- worked example: inputs ----------
rate = 0.05            # nm/s, growth rate
lam = rate             # conformal growth along the local normal
nu = 0.02              # nm^2/s
D = 0.01               # nm^4/s
a = 1.0                # nm
K = 0.01               # nm^4/s
thickness = 500.0      # nm
temperature = 823.0    # K
pressure_torr = 0.3
silane_mass_u = 32.12
molecule_diameter = 0.5  # nm, rough

g2 = lam**2 * D / nu**3
exponent = 8 * pi / g2
length = a * np.exp(exponent)
length_threshold = a * np.exp(exponent - 1)        # criterion g2(l) = 8 pi


# flow integrated with the slopes measured by quadrature
def flow(l, state):
    g_now = lam**2 * state[1] / state[0]**3
    return [state[0] * g_now * slope_nu, state[1] * g_now * slope_D]


def reached(l, state):
    return lam**2 * state[1] / state[0]**3 - 8 * pi


reached.terminal = True
run = solve_ivp(flow, (0, 20), [nu, D], events=reached, rtol=1e-9, atol=1e-12)
flow_log = run.t_events[0][0]
assert abs(flow_log - (exponent - 1)) < 0.02

replica_log = brentq(lambda L: coupling_for_size(L) - g2, 5, 14, xtol=1e-6)
assert abs(replica_log - exponent - euler / 2) < 0.05

cross_time = length**2 / nu
cross_thickness = rate * cross_time
film_time = thickness / rate
film_length = np.sqrt(nu * film_time)
film_log = np.log(film_length / a)
enhancement = 1 / (1 - film_log / exponent)

# linear-theory roughness of a film grown from a flat start
z = 2 * nu * film_time / a**2
width2 = D / (4 * pi * nu) * (np.log(z) + euler + exp1(z))
width2_direct = quad(lambda q: D / (2 * pi * nu) * -np.expm1(-2 * nu * q*q * film_time)
                     / q, 0, 1 / a, limit=200)[0]
assert abs(width2 / width2_direct - 1) < 1e-7

lengths_nu = [a * np.exp(8 * pi * (c * nu)**3 / (lam**2 * D)) for c in (0.9, 1.1)]

atom_volume = (const.physical_constants["lattice parameter of silicon"][0] * 1e9)**3 / 8
event_atoms = 2 * D / rate / atom_volume
D_shot = atom_volume * rate / 2
g2_shot = lam**2 * D_shot / nu**3
shot_decades = 8 * pi / g2_shot / np.log(10)

# ---------- neglected effects ----------
slope2 = D / (4 * pi * nu * a**2)
slope2_direct = quad(lambda q: q**3 * D / (nu * q**2) / (2 * pi), 0, 1 / a)[0]
assert abs(slope2 / slope2_direct - 1) < 1e-10
full_growth = quad(lambda v: np.exp(-v) * (np.sqrt(1 + slope2 * v) - 1), 0, np.inf)[0]
slope_error = 1 - full_growth / (slope2 / 2)
assert abs(slope_error - slope2 / 2) < 0.1 * slope2

X = K / (nu * a**2)
lost_log = 0.5 * (np.log(1 + X) + 1 - 1 / (1 + X) + 0.5 * (1 - (1 + X)**-2))
nu_shift = (1 - (1 + X)**-2) / (32 * pi)           # relative, per unit g2
with_K = loop_corrections(0.01, X) - loops[0.01]
assert abs(with_K[0] - nu_shift) < 5e-5
assert abs(with_K[1] + lost_log / (8 * pi)) < 5e-5
diffusion_factor = np.exp(lost_log + 24 * pi * nu_shift)

pressure = pressure_torr * const.torr
kT = const.k * temperature
gas_flux = pressure / np.sqrt(2 * pi * silane_mass_u * const.atomic_mass * kT)
atom_flux = rate / atom_volume * 1e18
reaction_probability = atom_flux / gas_flux
free_path = kT / (np.sqrt(2) * pi * (molecule_diameter * 1e-9)**2 * pressure) * 1e6
shadow_cross = rate * reaction_probability * length / nu
shadow_film = rate * reaction_probability * film_length / nu
assert free_path * 1e3 > 10 * length and shadow_cross < 1

# ---------- output ----------
print(f"8 pi = {8*pi:.4f}")
print(f"quadrature: d(D_eff/D)/dl per g2 = {slope_D:.6f}; 1/(8 pi) = {1/(8*pi):.6f}")
print(f"quadrature: d(nu_eff/nu)/dl per g2 = {slope_nu:.1e}")
print(f"constant nu correction per g2: quadrature {loops[0.001][0]:.6f}, "
      f"formula {nu_constant:.6f}")
print(f"replica: g2 at ln(size/width) 25 and 40 = {g2_a:.5f}, {g2_b:.5f}")
print(f"replica: slope of ln(size) against 1/g2 = {replica_slope:.4f}")
print(f"replica: offset = {replica_offset:.4f}; Euler gamma/2 = {euler/2:.4f}")
print(f"input growth rate = lambda = {rate} nm/s")
print(f"input nu = {nu} nm^2/s, D = {D} nm^4/s, K = {K} nm^4/s")
print(f"input a = {a} nm, film thickness = {thickness} nm")
print(f"input T = {temperature} K, p = {pressure_torr} Torr")
print(f"input silane mass = {silane_mass_u} u, diameter = {molecule_diameter} nm")
print(f"g2 = {g2:.4f}, g2/(8 pi) = {g2/(8*pi):.4f}")
print(f"exponent 8 pi/g2 = {exponent:.4f}")
print(f"crossover length, one-loop pole = {length:.0f} nm = {length/1000:.2f} um")
print(f"crossover length, threshold g2(l)=8 pi = {length_threshold:.0f} nm")
print(f"flow with measured slopes: l at threshold = {flow_log:.4f}; "
      f"formula {exponent-1:.4f}")
print(f"replica at this g2: ln(size/width) = {replica_log:.4f}; "
      f"weak-coupling formula {exponent+euler/2:.4f}")
print(f"crossover time = {cross_time:.2e} s = {cross_time/const.year:.1f} years")
print(f"thickness grown in that time = {cross_thickness*1e-7:.2f} cm")
print(f"crossover length for nu -10% = {lengths_nu[0]:.0f} nm")
print(f"crossover length for nu +10% = {lengths_nu[1]:.0f} nm")
print(f"film growth time = {film_time:.0f} s")
print(f"film lateral length sqrt(nu t) = {film_length:.2f} nm, l = {film_log:.3f}")
print(f"one-loop D(l)/D at film length, stationary surface = {enhancement:.3f}")
print(f"film rms roughness, linear theory = {np.sqrt(width2):.3f} nm")
print(f"silicon atomic volume = {atom_volume:.5f} nm^3")
print(f"atoms per independent event implied by D = {event_atoms:.1f}")
print(f"single-atom shot noise: D = {D_shot:.3e} nm^4/s, g2 = {g2_shot:.4f}")
print(f"single-atom shot noise: log10(length/a) = {shot_decades:.1f}")
print(f"rms slope = {np.sqrt(slope2):.3f}")
print(f"quadratic growth law overestimates slope term by {100*slope_error:.2f} % "
      "of its value")
print(f"surface diffusion: X = {X:.2f}, lost log = {lost_log:.3f}")
print(f"surface diffusion: relative nu shift = {100*g2*nu_shift:.2f} %")
print(f"surface diffusion multiplies crossover length by {diffusion_factor:.2f}")
print(f"silane reaction probability = {reaction_probability:.2e}")
print(f"gas mean free path = {free_path:.0f} um")
print(f"rate * reaction probability * length / nu, crossover length = {shadow_cross:.3f}")
print(f"rate * reaction probability * length / nu, film length = {shadow_film:.1e}")
print("verified")
```

Printed output:

```
8 pi = 25.1327
quadrature: d(D_eff/D)/dl per g2 = 0.039788; 1/(8 pi) = 0.039789
quadrature: d(nu_eff/nu)/dl per g2 = -5.3e-08
constant nu correction per g2: quadrature 0.007685, formula 0.007685
replica: g2 at ln(size/width) 25 and 40 = 1.01694, 0.63286
replica: slope of ln(size) against 1/g2 = 25.1345
replica: offset = 0.2869; Euler gamma/2 = 0.2886
input growth rate = lambda = 0.05 nm/s
input nu = 0.02 nm^2/s, D = 0.01 nm^4/s, K = 0.01 nm^4/s
input a = 1.0 nm, film thickness = 500.0 nm
input T = 823.0 K, p = 0.3 Torr
input silane mass = 32.12 u, diameter = 0.5 nm
g2 = 3.1250, g2/(8 pi) = 0.1243
exponent 8 pi/g2 = 8.0425
crossover length, one-loop pole = 3110 nm = 3.11 um
crossover length, threshold g2(l)=8 pi = 1144 nm
flow with measured slopes: l at threshold = 7.0425; formula 7.0425
replica at this g2: ln(size/width) = 8.3226; weak-coupling formula 8.3311
crossover time = 4.84e+08 s = 15.3 years
thickness grown in that time = 2.42 cm
crossover length for nu -10% = 352 nm
crossover length for nu +10% = 44558 nm
film growth time = 10000 s
film lateral length sqrt(nu t) = 14.14 nm, l = 2.649
one-loop D(l)/D at film length, stationary surface = 1.491
film rms roughness, linear theory = 0.511 nm
silicon atomic volume = 0.02002 nm^3
atoms per independent event implied by D = 20.0
single-atom shot noise: D = 5.006e-04 nm^4/s, g2 = 0.1564
single-atom shot noise: log10(length/a) = 69.8
rms slope = 0.199
quadratic growth law overestimates slope term by 1.88 % of its value
surface diffusion: X = 0.50, lost log = 0.508
surface diffusion: relative nu shift = 1.73 %
surface diffusion multiplies crossover length by 2.52
silane reaction probability = 3.85e-06
gas mean free path = 256 um
rate * reaction probability * length / nu, crossover length = 0.030
rate * reaction probability * length / nu, film length = 1.4e-04
verified
```
